# Magnetic dipole emission of Eu3+ and calibration of its radiative lifetime: test program

```python
"""Magnetic dipole rate of Eu3+ 5D0 -> 7F1 and the radiative lifetime.

Result under test (atomic units, n = refractive index, alpha = fine structure):
    A = n^3 alpha^5 omega^3 strength / 3
    strength = (g-1)^2 [ sum_terms sqrt(S(S+1)) a b ]^2   (Bohr magneton squared)
a, b: coefficients of 5D0 and 7F1 on LS terms; the J=1 partner of a J=0 term
state is S_z|term,0> / sqrt(S(S+1)/3).
    1/tau_rad = A * (total photon area) / (photon area of the 7F1 band)
Model: 4f^6 with Slater integrals F2, F4, F6 and spin-orbit constant zeta (eV).
"""
from itertools import combinations
from math import factorial, sqrt, pi
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, gammainc, lpmv

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
TIME_AU = sc.physical_constants["atomic unit of time"][0]
MU_B = sc.physical_constants["Bohr magneton"][0]
G_SPIN = abs(sc.physical_constants["electron g factor"][0])
HC = sc.h * sc.c / sc.e * 1e10          # eV angstrom

# ---------- chosen inputs ----------
PHOTON = 2.10        # eV, 5D0 -> 7F1
ZETA = 0.165         # eV
QUOTED = 14.65       # 1/s, the value named in the exercise
INDEX = 1.5
BAND_RATIO = {1: 1.0, 2: 3.0, 4: 1.0}   # photon rates relative to 7F1 band
K_NONRAD = 300.0     # 1/s
FIELD = 0.1          # eV, axial crystal-field parameter

# ---------- one-electron f shell; spin-orbital = 2*(m+3) + (0 up, 1 down) ----------
m_values = np.arange(-3, 4)
l_plus7 = np.zeros((7, 7))
for m in range(-3, 3):
    l_plus7[m + 4, m + 3] = sqrt(12 - m * (m + 1))
one2, one7 = np.eye(2), np.eye(7)
lz = np.kron(np.diag(m_values.astype(float)), one2)
sz = np.kron(one7, np.diag([0.5, -0.5]))
lp = np.kron(l_plus7, one2)
sp = np.kron(one7, np.array([[0.0, 1.0], [0.0, 0.0]]))
l_dot_s = lz @ sz + 0.5 * (lp @ sp.T + lp.T @ sp)

nodes, weights = np.polynomial.legendre.leggauss(24)


def theta(l, m):
    """Normalized polar part of a spherical harmonic on the nodes."""
    k = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - k) / factorial(l + k))
    return (-1) ** (k if m < 0 else 0) * norm * lpmv(k, l, nodes)


def angular(k):
    """Matrix <3 m|C^k_(m-m')|3 m'> by quadrature."""
    c = np.zeros((7, 7))
    for a in m_values:
        for b in m_values:
            if abs(a - b) <= k:
                f = theta(3, a) * theta(k, a - b) * theta(3, b)
                c[a + 3, b + 3] = sqrt(2 / (2 * k + 1)) * np.sum(weights * f)
    return c


def slater_hydrogenic(k):
    """Slater integral for r^2 R^2 = r^8 exp(-r)/8! (scaled 4f function)."""
    def f(r):
        inner = gamma(9 + k) / gamma(9) * gammainc(9 + k, r)
        return 2 * r ** (7 - k) * np.exp(-r) / gamma(9) * inner
    return quad(f, 0, 90, limit=200)[0]


slater = {k: slater_hydrogenic(k) for k in (2, 4, 6)}
ratio4, ratio6 = slater[4] / slater[2], slater[6] / slater[2]

m_orb = np.repeat(m_values, 2)
conserve = (m_orb[:, None, None, None] + m_orb[None, :, None, None]
            == m_orb[None, None, :, None] + m_orb[None, None, None, :])
pair = np.zeros((14,) * 4)
for k, factor in ((2, 1.0), (4, ratio4), (6, ratio6)):
    c = np.kron(angular(k), one2)
    pair += factor * np.einsum("ai,jb->abij", c, c) * conserve
pair = pair - pair.transpose(0, 1, 3, 2)

# ---------- six-electron determinants ----------
twice_mj = [2 * m + s for m in m_values for s in (1, -1)]


def sector(total_m):
    return [sum(1 << i for i in occ) for occ in combinations(range(14), 6)
            if sum(twice_mj[i] for i in occ) == 2 * total_m]


def act(operations, det):
    """Apply (orbital, 0=annihilate / 1=create) in order; return sign, det."""
    sign = 1
    for orb, create in operations:
        if (det >> orb & 1) == create:
            return 0, 0
        if bin(det & ((1 << orb) - 1)).count("1") & 1:
            sign = -sign
        det ^= 1 << orb
    return sign, det


def one_body(h, ket, bra):
    place = {d: r for r, d in enumerate(bra)}
    out = np.zeros((len(bra), len(ket)))
    entries = [(a, i) for a, i in zip(*np.nonzero(np.abs(h) > 1e-13))]
    entries = [(int(a), int(i)) for a, i in entries]
    for col, det in enumerate(ket):
        for a, i in entries:
            sign, new = act(((i, 0), (a, 1)), det)
            if sign:
                out[place[new], col] += sign * h[a, i]
    return out


def coulomb_matrix(dets):
    place = {d: r for r, d in enumerate(dets)}
    out = np.zeros((len(dets), len(dets)))
    pairs = list(combinations(range(14), 2))
    targets = {(i, j): [(a, b) for a, b in pairs if abs(pair[a, b, i, j]) > 1e-13]
               for i, j in pairs}
    for col, det in enumerate(dets):
        occ = [i for i in range(14) if det >> i & 1]
        for i, j in combinations(occ, 2):
            for a, b in targets[i, j]:
                sign, new = act(((i, 0), (j, 0), (b, 1), (a, 1)), det)
                if sign:
                    out[place[new], col] += sign * pair[a, b, i, j]
    return out


sec0, sec1 = sector(0), sector(1)
coul0, coul1 = coulomb_matrix(sec0), coulomb_matrix(sec1)
so0, so1 = one_body(l_dot_s, sec0, sec0), one_body(l_dot_s, sec1, sec1)
Lz, Sz = (np.diag(one_body(x, sec0, sec0)) for x in (lz, sz))
Lp, Sp = one_body(lp, sec0, sec1), one_body(sp, sec0, sec1)
J2 = (Lp + Sp).T @ (Lp + Sp)
S2 = Sp.T @ Sp + np.diag(Sz * (Sz + 1))
L2 = Lp.T @ Lp + np.diag(Lz * (Lz + 1))
for square in (L2, S2):
    assert np.abs(coul0 @ square - square @ coul0).max() < 1e-9
assert np.abs(so0 @ J2 - J2 @ so0).max() < 1e-9
assert np.abs(so0 @ S2 - S2 @ so0).max() > 0.1      # spin-orbit mixes spins

j2_values, j2_vectors = np.linalg.eigh(J2)
basis = {J: j2_vectors[:, np.abs(j2_values - J * (J + 1)) < 1e-6] for J in (0, 1)}
c_block = {J: b.T @ coul0 @ b for J, b in basis.items()}
s_block = {J: b.T @ so0 @ b for J, b in basis.items()}


def two_levels(F2, zeta):
    """Energies and vectors of 5D0 and 7F1 (M=0)."""
    e0, v0 = np.linalg.eigh(F2 * c_block[0] + zeta * s_block[0])
    e1, v1 = np.linalg.eigh(F2 * c_block[1] + zeta * s_block[1])
    return e0[1], basis[0] @ v0[:, 1], e1[0], basis[1] @ v1[:, 0]


def fit_F2(zeta):
    def miss(F2):
        e0, _, e1, _ = two_levels(F2, zeta)
        return e0 - e1 - PHOTON
    return brentq(miss, 4, 25, xtol=1e-12)


Mz = Lz + G_SPIN * Sz


def line_strength(F2, zeta):
    _, v0, _, v1 = two_levels(F2, zeta)
    return 3 * (v1 @ (Mz * v0)) ** 2


def rate(strength, energy):
    """Vacuum rate in 1/s; energy in eV, strength in Bohr magneton squared."""
    return sc.alpha ** 5 * (energy / HARTREE) ** 3 * strength / 3 / TIME_AU


F2 = fit_F2(ZETA)
E_5D0, v5D0, E_7F1, v7F1 = two_levels(F2, ZETA)
strength = line_strength(F2, ZETA)
A_vac = rate(strength, PHOTON)

# ---------- coefficient formula against the direct matrix element ----------
_, t = np.linalg.eigh(c_block[0] + 0.01 * basis[0].T @ S2 @ basis[0])
terms = basis[0] @ t
spins = np.array([round((sqrt(1 + 4 * max(x @ S2 @ x, 0)) - 1) / 2) for x in terms.T])
for x, S in zip(terms.T, spins):
    assert abs(x @ S2 @ x - S * (S + 1)) < 1e-7
    if S:
        y = Sz * x / sqrt(S * (S + 1) / 3)
        assert abs(y @ y - 1) < 1e-8 and np.abs(J2 @ y - 2 * y).max() < 1e-7
# order of terms by Coulomb energy, so that the first quintet is the lowest 5D
order = np.argsort([x @ coul0 @ x for x in terms.T])
terms, spins = terms[:, order], spins[order]


def coefficients(v0, v1):
    a = terms.T @ v0
    b = np.array([(Sz * x) @ v1 / sqrt(S * (S + 1) / 3) if S else 0.0
                  for x, S in zip(terms.T, spins)])
    quintet = np.flatnonzero(spins == 2)[0]
    septet = np.flatnonzero(spins == 3)[0]
    return a * np.sign(a[quintet]), b * np.sign(b[septet])


a, b = coefficients(v5D0, v7F1)
parts = {S: (G_SPIN - 1) * sqrt(S * (S + 1)) * np.sum((a * b)[spins == S])
         for S in (3, 2, 1)}
assert abs(sum(parts.values()) ** 2 / strength - 1) < 1e-7

# commutator origin of the moment
spin_element = v7F1 @ (Sz * v5D0)
commutator = v7F1 @ (ZETA * (so0 @ (Sz * v5D0) - Sz * (so0 @ v5D0)))
assert abs(commutator - (E_7F1 - E_5D0) * spin_element) < 1e-9

# weak spin-orbit limit: strength ~ zeta^2, septet : quintet = 3 : -2
small = 1e-4
growth = line_strength(F2, 2 * small) / line_strength(F2, small)
assert abs(growth - 4) < 0.03
_, w0, _, w1 = two_levels(F2, small)
a_s, b_s = coefficients(w0, w1)
weak = [sqrt(S * (S + 1)) * np.sum((a_s * b_s)[spins == S]) for S in (3, 2)]
weak_ratio = weak[0] / weak[1]
assert abs(weak_ratio + 1.5) < 0.01

# ---------- second M sector and axial crystal field ----------
H0, H1 = F2 * coul0 + ZETA * so0, F2 * coul1 + ZETA * so1
e1, u1 = np.linalg.eigh(H1)
v7F1_M1 = u1[:, 0]
Mp = Lp + G_SPIN * Sp
assert abs(e1[0] - E_7F1) < 1e-8
assert abs((v7F1_M1 @ Mp @ v5D0) ** 2 / (2 * strength / 3) - 1) < 1e-7

axial = np.kron(np.diag(np.diag(angular(2))), one2)
X0, X1 = one_body(axial, sec0, sec0), one_body(axial, sec1, sec1)


def in_field(B):
    """Summed vacuum rate and the M=0 squared moment in an axial field B (eV)."""
    ea, ua = np.linalg.eigh(H0 + B * X0)
    eb, ub = np.linalg.eigh(H1 + B * X1)
    i = np.argmax(np.abs(ua.T @ v5D0))
    f = np.argmax(np.abs(ua.T @ v7F1))
    g = np.argmax(np.abs(ub.T @ v7F1_M1))
    z2 = (ua[:, f] @ (Mz * ua[:, i])) ** 2
    p2 = (ub[:, g] @ Mp @ ua[:, i]) ** 2          # M=+1 and M=-1 together
    return rate(z2, ea[i] - ea[f]) + rate(p2, ea[i] - eb[g]), z2


free_rate, free_z2 = in_field(0.0)
assert abs(free_rate / A_vac - 1) < 1e-7
weak_f, weak_2f = in_field(0.001), in_field(0.002)
order_sum = (weak_2f[0] - free_rate) / (weak_f[0] - free_rate)
order_single = (weak_2f[1] - free_z2) / (weak_f[1] - free_z2)
assert abs(order_sum - 4) < 0.2 and abs(order_single - 2) < 0.1
field_rate, field_z2 = in_field(FIELD)


# ---------- n^3 law from the Poynting flux of a magnetic dipole ----------
def dipole_flux(n, radius=2.0, h=1e-3):
    """Power of a unit dipole along z, units omega = c = mu0 = 1."""
    def potential(r):
        d = np.linalg.norm(r)
        grad = np.exp(1j * n * d) / d * (1j * n - 1 / d) * r / d
        return np.cross(grad, [0, 0, 1.0]) / (4 * pi)
    x, w = np.polynomial.legendre.leggauss(8)
    total = 0.0
    for cos_t, wt in zip(x, w):
        unit = np.array([sqrt(1 - cos_t ** 2), 0, cos_t])
        r = radius * unit
        D = [(potential(r + h * e) - potential(r - h * e)) / (2 * h) for e in np.eye(3)]
        B = np.array([D[1][2] - D[2][1], D[2][0] - D[0][2], D[0][1] - D[1][0]])
        E = 1j * potential(r)
        total += wt * 0.5 * np.real(np.cross(E, B.conj())) @ unit
    return 2 * pi * radius ** 2 * total


omega_si = PHOTON * sc.e / sc.hbar
for n in (1.0, 1.5, 2.0):
    moment2 = 4 * strength * MU_B ** 2            # classical amplitude squared
    flux_rate = dipole_flux(n) * sc.mu_0 * omega_si ** 3 * moment2 / (sc.hbar * sc.c ** 3)
    assert abs(flux_rate / (n ** 3 * A_vac) - 1) < 1e-4   # finite-difference error

# ---------- level scheme of 7F_J ----------
e_all, u_all = np.linalg.eigh(H0)
j_all = np.round((np.sqrt(1 + 4 * np.abs(np.sum(u_all * (J2 @ u_all), axis=0))) - 1) / 2)
E_7F = {J: e_all[j_all == J][0] for J in range(7)}
band = {J: E_5D0 - E_7F[J] for J in BAND_RATIO}

# ---------- lifetime from a synthetic power spectrum ----------
A_host = INDEX ** 3 * A_vac
rates = {J: r * A_host for J, r in BAND_RATIO.items()}
k_rad = sum(rates.values())
k_all = k_rad + K_NONRAD
E = np.linspace(1.4, 2.4, 40001)
width = 0.008
photons = sum(k / k_all * np.exp(-0.5 * ((E - band[J]) / width) ** 2)
              / (width * sqrt(2 * pi)) for J, k in rates.items())
wavelength = HC / E
power = photons * E * E ** 2 / HC                 # power per angstrom
md = E > 0.5 * (band[1] + band[2])
photon_ratio = (trapezoid(power * wavelength, wavelength)
                / trapezoid((power * wavelength)[md], wavelength[md]))
power_ratio = trapezoid(power, wavelength) / trapezoid(power[md], wavelength[md])
tau_rad = 1 / (A_host * photon_ratio)
tau_power = 1 / (A_host * power_ratio)
tau_obs = 1 / k_all
quantum_yield = tau_obs / tau_rad
emitted = quad(lambda s: k_rad * np.exp(-k_all * s), 0, 40 / k_all)[0]
assert abs(tau_rad * k_rad - 1) < 1e-4
assert abs(quantum_yield - emitted) < 1e-4
assert abs(tau_power * k_rad - 1) > 0.01          # power areas are biased

# ---------- sensitivity to the spin-orbit constant ----------
def rate_of_zeta(z):
    return rate(line_strength(fit_F2(z), z), PHOTON)


zeta_quoted = brentq(lambda z: rate_of_zeta(z) - QUOTED, 0.05, 0.30)

print(f"states with M_J=0: {len(sec0)}, with J=0: {basis[0].shape[1]}, J=1: {basis[1].shape[1]}")
print(f"photon energy (input) {PHOTON:.2f} eV, wavelength {HC/PHOTON:.0f} angstrom")
print(f"zeta (input) {ZETA:.3f} eV")
print(f"hydrogenic F4/F2 {ratio4:.4f}, F6/F2 {ratio6:.4f}")
print(f"fitted F2 {F2:.3f} eV, F4 {F2*ratio4:.3f} eV, F6 {F2*ratio6:.3f} eV")
for J in range(1, 7):
    print(f"7F{J} above 7F0: {E_7F[J]-E_7F[0]:.4f} eV")
print(f"5D0 above 7F0: {E_5D0-E_7F[0]:.4f} eV")
print("coefficients a (5D0), b (7F1), by term:")
names = {3: "7F", 2: "5D", 1: "3P"}
for S in (3, 2, 1):
    for x, y in zip(a[spins == S], b[spins == S]):
        print(f"  {names[S]}: a {x:+.4f}  b {y:+.4f}")
print(f"1S weight in 5D0: {np.sum(a[spins == 0]**2):.5f}")
for S in (3, 2, 1):
    print(f"moment from {names[S]}: {parts[S]:+.4f} Bohr magneton")
print(f"total moment {sum(parts.values()):+.4f} Bohr magneton")
print(f"g_s {G_SPIN:.5f}, line strength {strength:.5f} Bohr magneton^2")
print(f"weak-coupling septet/quintet ratio {weak_ratio:.4f}")
print(f"A_MD/n^3 = {A_vac:.3f} 1/s = {A_vac*TIME_AU:.4e} atomic units")
print(f"deviation from quoted {QUOTED} 1/s: {100*(A_vac/QUOTED-1):+.1f} %")
for z in (0.155, 0.175):
    print(f"A_MD/n^3 at zeta {z:.3f} eV (F2 refitted): {rate_of_zeta(z):.3f} 1/s")
print(f"zeta that gives the quoted value: {zeta_quoted:.4f} eV")
print(f"axial field {FIELD} eV: summed rate changes {100*(field_rate/A_vac-1):+.2f} %")
print(f"  M=0 squared moment changes {100*(field_z2/free_z2-1):+.2f} %")
print(f"field doubling: summed change x{order_sum:.3f}, single x{order_single:.3f}")
print(f"n {INDEX}, A_MD in host {A_host:.2f} 1/s, nonradiative {K_NONRAD:.0f} 1/s")
print("band energies: " + ", ".join(f"7F{J} {x:.3f} eV" for J, x in band.items()))
print(f"area ratio total/MD: photons {photon_ratio:.4f}, power {power_ratio:.4f}")
print(f"tau_rad {1e3*tau_rad:.3f} ms; from power areas {1e3*tau_power:.3f} ms")
print(f"tau_obs {1e3*tau_obs:.3f} ms, quantum yield {quantum_yield:.4f}")
print("all good")
```

Printed output:

```
states with M_J=0: 295, with J=0: 14, J=1: 19
photon energy (input) 2.10 eV, wavelength 5904 angstrom
zeta (input) 0.165 eV
hydrogenic F4/F2 0.6681, F6/F2 0.4943
fitted F2 11.103 eV, F4 7.418 eV, F6 5.488 eV
7F1 above 7F0: 0.0471 eV
7F2 above 7F0: 0.1300 eV
7F3 above 7F0: 0.2370 eV
7F4 above 7F0: 0.3593 eV
7F5 above 7F0: 0.4910 eV
7F6 above 7F0: 0.6278 eV
5D0 above 7F0: 2.1471 eV
coefficients a (5D0), b (7F1), by term:
  7F: a +0.2408  b +0.9736
  5D: a +0.8972  b -0.2149
  5D: a +0.0230  b +0.0609
  5D: a +0.0064  b -0.0127
  3P: a -0.3598  b +0.0330
  3P: a +0.0184  b -0.0046
  3P: a +0.0071  b -0.0013
  3P: a -0.0005  b -0.0021
  3P: a +0.0050  b -0.0011
  3P: a -0.0061  b +0.0011
1S weight in 5D0: 0.00666
moment from 7F: +0.8141 Bohr magneton
moment from 5D: -0.4701 Bohr magneton
moment from 3P: -0.0170 Bohr magneton
total moment +0.3270 Bohr magneton
g_s 2.00232, line strength 0.10694 Bohr magneton^2
weak-coupling septet/quintet ratio -1.5000
A_MD/n^3 = 14.017 1/s = 3.3905e-16 atomic units
deviation from quoted 14.65 1/s: -4.3 %
A_MD/n^3 at zeta 0.155 eV (F2 refitted): 12.221 1/s
A_MD/n^3 at zeta 0.175 eV (F2 refitted): 15.957 1/s
zeta that gives the quoted value: 0.1683 eV
axial field 0.1 eV: summed rate changes -1.14 %
  M=0 squared moment changes -0.46 %
field doubling: summed change x3.985, single x1.966
n 1.5, A_MD in host 47.31 1/s, nonradiative 300 1/s
band energies: 7F1 2.100 eV, 7F2 2.017 eV, 7F4 1.788 eV
area ratio total/MD: photons 5.0000, power 4.7330
tau_rad 4.228 ms; from power areas 4.466 ms
tau_obs 1.864 ms, quantum yield 0.4409
all good
```
